PROBLEM. An elastic half-space has a traction-free surface. Show that at most one surface wave travels below the limiting speed, and that one exists if a limiting bulk wave does not itself leave the surface traction-free. Apply the result to copper (001), swept from [100] to [110].

SOLUTION

Premises and conventions

The solid is homogeneous and linearly elastic, with density ρ > 0 and real stiffnesses c_ijkl = c_jikl = c_klij. Its strain energy is positive: e_ij c_ijkl e_kl > 0 for every nonzero symmetric e. It fills y = n·x ≥ 0. The unit vector m is perpendicular to n, k > 0, and

u = w(y) exp[ik(m·x − vt)], v ≥ 0.

A dagger marks the conjugate transpose, a prime d/dy. Define

Q_ik = m_j c_ijkl m_l, R_ik = m_j c_ijkl n_l, T_ik = n_j c_ijkl n_l,
Γ(p) = Q + p(R + Rᵀ) + p²T.

For real p, Γ(p) is real, symmetric and positive definite. Let λ(p) be its smallest eigenvalue. The limiting speed v_L is defined by ρv_L² = min λ(p) over real p. It is the lowest speed at which Stroh's sextic det[Γ(p) − ρv²] = 0 has a real root.

A limiting bulk wave is a_L exp(ikp_L y) with p_L and a_L ≠ 0 real and [Γ(p_L) − ρv_L²]a_L = 0. Its surface traction is τ_L = ik(Rᵀ + p_L T)a_L. The wave is exceptional if τ_L = 0.

Step 1. Energy form

The traction on planes of constant y is τ = Tw' + ikRᵀw, and the equation of motion is

τ' + ikRw' − k²(Q − ρv²)w = 0. (1)

For functions that are square integrable on y ≥ 0 together with their first derivatives, let

B_v(g,w) = ∫₀^∞ [g'†Tw' + ik g'†Rᵀw − ik g†Rw' + k²g†(Q − ρv²)w] dy,
E_v[w] = B_v(w,w).

Exchanging g and w conjugates B_v. If w solves (1), the integrand is g'†τ + g†τ' = (g†τ)', so

B_v(g,w) = −g(0)†τ(0). (2)

Step 2. Positivity on the whole line

Take the same integral over −∞ < y < ∞ for f(y) = ∫ F(s) exp(iksy) ds. Parseval's theorem turns it into

2πk ∫ F†[Γ(s) − ρv²]F ds.

For v < v_L, λ(s) − ρv² is positive, continuous and grows as s². Hence it is at least δ(1 + s²) for some δ > 0, and

whole-line form ≥ δ ∫ (|f'|² + k²|f|²) dy. (3)

A half-line function with g(0) = 0 can be continued by zero, so (3) also bounds E_v[g].

Step 3. Surface impedance

Let v < v_L. By (3) and the Lax–Milgram theorem, each u₀ has one decaying u with u(0) = u₀ and B_v(g,u) = 0 for all g with g(0) = 0. This is the weak form of (1), so u solves (1). It depends linearly on u₀, which defines the impedance Z(v):

−τ(0) = kZ(v)u₀.

By (2), B_v(g,u) = k g(0)†Zu₀. Letting g also be a solution shows that Z is Hermitian. Any w with w(0) = u₀ is u + g with g(0) = 0, and the cross terms vanish, so

E_v[w] = k u₀†Zu₀ + E_v[g] ≥ k u₀†Z(v)u₀. (4)

A free-surface wave needs Zu₀ = 0 with u₀ ≠ 0, since u₀ = 0 gives u = 0. The condition is therefore det Z(v) = 0.

Step 4. Z(0) is positive definite

E₀[w] is the integral of e*_ij c_ijkl e_kl, where e is the strain amplitude. It vanishes only if e = 0. With l = m × n, the components e_mm = ik m·w and e_ml = ik l·w/2 then give m·w = l·w = 0. The component e_nn = n·w' makes n·w constant, hence zero by decay. So E₀[u] > 0 for u₀ ≠ 0.

Step 5. Z decreases with speed

Let 0 ≤ v₁ < v₂ < v_L, with solutions u₁ and u₂ for the same u₀ ≠ 0. Using u₁ as a trial function at v₂, and u₂ at v₁, (4) gives

−ρk(v₁+v₂)∫|u₂|²dy ≤ u₀†[Z(v₂) − Z(v₁)]u₀/(v₂ − v₁) ≤ −ρk(v₁+v₂)∫|u₁|²dy.

Put g = u₂ − u₁, so that g(0) = 0. Then E_{v₂}[g] = ρ(v₂² − v₁²)k²∫g†u₁dy. By (3) and the Cauchy–Schwarz inequality, the norm of g is at most ρ(v₂² − v₁²)/δ times that of u₁. One δ serves for all speeds up to a fixed value below v_L, so g → 0 as the speeds approach each other, and

u₀†(dZ/dv)u₀ = −2ρvk ∫₀^∞ |u|² dy. (5)

Thus dZ/dv is negative definite for 0 < v < v_L and zero at v = 0. The eigenvalues of Z are continuous and strictly decreasing.

Step 6. At most one root

Let a ≠ 0 be real and u the solution with u(0) = a. Set f(y) = u(y) for y ≥ 0 and f(y) = u(−y)* for y ≤ 0. Since a is real, f is continuous. Under y → −y with conjugation the two R terms exchange places and the others are unchanged, so both halves contribute equally. By (3),

2k aᵀZa > 0 for every real a ≠ 0. (6)

Suppose two eigenvalues of Z were ≤ 0. Then w†Zw ≤ 0 on a two-dimensional subspace {w : b†w = 0} of C³. That subspace contains a nonzero real vector, namely one orthogonal to Re b and Im b. This contradicts (6). So at most the lowest eigenvalue can reach zero, and being strictly decreasing it does so at most once. Uniqueness is proved.

Step 7. Existence

Let some limiting wave have τ_L ≠ 0. For ε > 0 take w_ε = a_L exp(ikp_L y − εky). Inserting it in the energy form gives

E_{v_L}[w_ε] = (k/2ε) a_Lᵀ[Γ(p_L) − ρv_L² + ε²T]a_L = (kε/2) a_LᵀTa_L,

which tends to zero with ε. Add ηg, where η > 0 and g is smooth, vanishes beyond some depth, and has g(0) = τ_L. The limiting wave solves (1) at v_L, so (2) gives B(g,w_ε) → −|τ_L|². As ε → 0,

E_{v_L}[w_ε + ηg] → −2η|τ_L|² + η²E_{v_L}[g].

This is negative for small η. Fix such an η, then a small enough ε. For this fixed trial function w, E_v[w] is continuous in v, so it stays negative at some v < v_L. By (4), w(0)†Z(v)w(0) < 0 there. The lowest eigenvalue of Z is positive at v = 0 and negative at this v, so it vanishes in between. Existence is proved.

Step 8. A minimum principle

At the root v_S the lowest eigenvalue of Z is zero, so (4) gives E_{v_S}[w] ≥ 0 for all w, with equality for the surface wave. Hence

ρv_S² = min E₀[w] / (k²∫₀^∞|w|²dy). (7)

Numerical illustration: copper (001)

The compiled room-temperature stiffnesses listed by D. N. Blaschke are C11 = 168.3 GPa, C12 = 121.2 GPa and C44 = 75.7 GPa. In crystal axes n = [001] and m = (c, s, 0), with c = cos θ, s = sin θ and θ measured from [100]. Then

Q = [[C11c²+C44s², (C12+C44)cs, 0], [(C12+C44)cs, C11s²+C44c², 0], [0, 0, C44]],
R = [[0, 0, C12c], [0, 0, C12s], [C44c, C44s, 0]],
T = diag(C44, C44, C11).

Limiting speed. For a unit vector a and q = m + pn, aᵀΓ(p)a is the energy form of the strain e = (aqᵀ + qaᵀ)/2, whose squared norm is at least (1+p²)/2. The cubic strain moduli are C11−C12, 2C44 and C11+2C12, of which the first is smallest here. Therefore

λ(p) ≥ (1+p²)(C11−C12)/2. (8)

Changing the sign of p leaves λ unchanged. In the three tabulated directions the minimum found is below C11−C12, so by (8) the search may stop at p = 1.

Surface wave. Expand w in the first 40 functions φ_n = √(βk) exp(−βky/2) L_n(βky), with L_n the Laguerre polynomials, n = 0, 1, 2, … and β = 0.7. They are orthonormal, and φ_n' = k Σ_m φ_m D_mn with D_mn = −β/2 for m = n, −β for m < n, and 0 otherwise. The quotient in (7) becomes that of the Hermitian matrix

H = T⊗DᵀD + i(Rᵀ⊗Dᵀ − R⊗D) + Q⊗1.

Its lowest eigenvalue is an upper bound to ρv_S² and is used as its estimate. With 30 functions it changes by less than a fraction 0.0001 in each direction.

θ (degrees) | p_L | ρv_L² (GPa) | ρv_S² (GPa) | v_S/v_L
0 | 0.763 | 41.55 | 36.36 | 0.9355
15 | 0.721 | 43.53 | 38.03 | 0.9346
30 | 0 | 33.65 | 32.98 | 0.9899

The density cancels from the speed ratio. In all three directions the limiting wave has nonzero surface traction, so Step 7 guarantees a surface wave. The lowest eigenvalue of H lies below ρv_L² and the second lies above it, in accord with one subsonic root.

At [110], c = s. The polarisation t = (−1, 1, 0)/√2 gives Qt = [(C11−C12)/2]t, which meets the bound (8) at p = 0. Thus ρv_L² = (C11−C12)/2 = 23.55 GPa. Equality in (8) requires p = 0 and a strain with no shear components in crystal axes, which leaves t as the one polarisation. Its traction is ikRᵀt = ikC12(m·t)n = 0, so the limiting wave is exceptional. At the end of the sweep the premise of Step 7 fails and the theorem does not guarantee a subsonic surface wave; Step 6 still allows at most one.